# Numerical Renormalization of the Symmetric Anderson Impurity and Its Entropy Flow

## Symmetry and the three entropy values

An impurity level with on-site repulsion $U$, hybridization width $\Gamma$ and a band of half width $D$ has only energies as parameters. Its entropy must therefore have the form

$$S_{\rm imp}=k_B\,F\!\left(\frac{k_BT}{U},\frac{\Gamma}{U},\frac{D}{U}\right).$$

The level energy $\varepsilon_d$ is absent because particle-hole symmetry, assumed here, fixes it at $-U/2$. The symmetry also makes the two charge states degenerate; the plateau values then follow from counting states. The Hamiltonian is

$$H=\varepsilon_d n_d+Un_\uparrow n_\downarrow+\sum_\sigma\int_{-D}^{D}\!d\varepsilon\left[\varepsilon\,a^\dagger_{\varepsilon\sigma}a_{\varepsilon\sigma}+\sqrt{\tfrac{\Gamma}{\pi}}\,(d^\dagger_\sigma a_{\varepsilon\sigma}+{\rm h.c.})\right],$$

with $\{a_{\varepsilon\sigma},a^\dagger_{\varepsilon'\sigma'}\}=\delta(\varepsilon-\varepsilon')\delta_{\sigma\sigma'}$ and the Fermi level at zero. The map $d_\sigma\to d_\sigma^\dagger$, $a_{\varepsilon\sigma}\to-a^\dagger_{-\varepsilon\sigma}$ preserves the band and hybridization terms up to a constant. Since $n_d^2=n_d+2n_\uparrow n_\downarrow$, the choice $\varepsilon_d=-U/2$ gives

$$\varepsilon_dn_d+Un_\uparrow n_\downarrow=\tfrac U2(n_d-1)^2-\tfrac U2 ,$$

which is also invariant. The empty and doubly occupied states are thus degenerate, at $U/2$ above the two spin states. With $x=e^{-U/2k_BT}$, the isolated impurity has $Z=2+2x$ and

$$\frac{S}{k_B}=\ln(2+2x)+\frac{U}{2k_BT}\,\frac{x}{1+x}.$$

This tends to $\ln4$ for $k_BT\gg U$ and to $\ln2$ for $k_BT\ll U$. The band can remove the last doublet by forming a singlet with it. Throughout, $S_{\rm imp}$ means the entropy of impurity plus band minus that of the band alone.

## Why the spin doublet does not survive

Couple the impurity to one orbital $c$ at zero energy with amplitude $v$. The triplet state $d^\dagger_\uparrow c^\dagger_\uparrow|0\rangle$ cannot hop, so its energy is $-U/2$. The singlet $(d^\dagger_\uparrow c^\dagger_\downarrow-d^\dagger_\downarrow c^\dagger_\uparrow)|0\rangle/\sqrt2$ reaches $d^\dagger_\uparrow d^\dagger_\downarrow|0\rangle$ and $c^\dagger_\uparrow c^\dagger_\downarrow|0\rangle$, each with amplitude $2v/\sqrt2=\sqrt2\,v$ and each $U/2$ higher. Second-order perturbation theory lowers it by

$$J=2\,\frac{(\sqrt2v)^2}{U/2}=\frac{8v^2}{U}.$$

For $U=2$ meV and $v=0.02$ meV this is $1.6000\times10^{-3}$ meV; diagonalization gives $1.5974\times10^{-3}$ meV. The relative difference, 0.16%, is the next term of the expansion, $16v^2/U^2$.

In the band, $v^2\rho$ becomes $\Gamma/\pi$, where $\rho$ is the density of states per spin. The dimensionless exchange is therefore $g=\rho J=8\Gamma/(\pi U)$, in the convention $J\,\mathbf S\cdot\mathbf s$ with $\mathbf s=\boldsymbol\sigma/2$.

Now remove band states in a shell $\delta\tilde D$ at each edge of a band with running cutoff $\tilde D$. An electron may scatter through an empty upper state, or a lower state may be emptied and refilled. The second process reverses the order of the electron spin matrices and carries a fermion exchange sign. To second order,

$$\delta H=-\rho J^2\frac{\delta\tilde D}{\tilde D}\,S^aS^b[s^a,s^b]
=\rho J^2\frac{\delta\tilde D}{\tilde D}\,\mathbf S\cdot\mathbf s ,$$

because $[s^a,s^b]=i\epsilon_{abc}s^c$ and $\epsilon_{abc}S^aS^b=iS^c$. Hence $dg/d\ln(1/\tilde D)=g^2$. Integrating from a cutoff of order $U/2$, where charge fluctuations freeze out, gives a divergence at

$$\tilde D^*\sim\tfrac U2e^{-1/g}=\tfrac U2e^{-\pi U/8\Gamma}.$$

This leading-order argument identifies the exponential scale, but it fails once $g$ is of order one. The numerical renormalization group continues through that region. A clear $\ln2$ plateau needs $\Gamma\ll U$, so that this scale lies far below $U$.

## Logarithmic discretization and its correction

Cut each half of the band at $\pm D\Lambda^{-j}$, with $j=0,1,2,\ldots$ and $\Lambda>1$. In each interval keep the uniform mode. The impurity couples directly to no other mode, but the kinetic energy connects the uniform mode to the discarded ones; dropping that connection is the discretization approximation. The retained modes have energies $\pm\varepsilon_j$ and normalized weights $w_j$ in the orbital seen by the impurity:

$$\varepsilon_j=\tfrac D2(1+\Lambda^{-1})\Lambda^{-j},\qquad
w_j=\tfrac12(1-\Lambda^{-1})\Lambda^{-j}.$$

The sum over both signs and all $j$ is one. The coupling to this orbital obeys $V^2=(\Gamma/\pi)\int_{-D}^Dd\varepsilon=2D\Gamma/\pi$.

The discretized band hybridizes too weakly. At imaginary frequency $i\omega$, with $\omega\ll D$, its width is

$$\Gamma_{\rm disc}=V^2\sum_j2w_j\frac{\omega}{\omega^2+\varepsilon_j^2}
=\frac{2V^2(1-\Lambda^{-1})}{D(1+\Lambda^{-1})}\sum_j\frac{\omega\varepsilon_j}{\omega^2+\varepsilon_j^2},$$

where $\Lambda^{-j}$ has been expressed through $\varepsilon_j$. Averaging over one period of $\ln\omega$ replaces the sum by $(\ln\Lambda)^{-1}\int d\varepsilon/\varepsilon$. The remaining integral is $\int_0^\infty\omega\,d\varepsilon/(\omega^2+\varepsilon^2)=\pi/2$. Dividing by $\Gamma=\pi V^2/2D$ gives $\Gamma_{\rm disc}/\Gamma=1/A_\Lambda$, with

$$A_\Lambda=\frac{\ln\Lambda}{2}\,\frac{1+\Lambda^{-1}}{1-\Lambda^{-1}} .$$

We therefore use $A_\Lambda\Gamma$ in the chain. For $\Lambda=3$, $A_\Lambda=1.0986$ and $1/A_\Lambda=0.9102$. The explicit sum at $\omega=10^{-6}D$ gives 0.9104. The summand is proportional to ${\rm sech}\ln(\varepsilon_j/\omega)$, so the first harmonic of the log-periodic ripple has relative amplitude $2\,{\rm sech}(\pi^2/\ln\Lambda)=5\times10^{-4}$, large enough to cover the difference.

## From independent levels to a chain

Start from the normalized vector $v_0$ with components $\sqrt{w_j}$. Let $E$ be the diagonal matrix of the energies $\pm\varepsilon_j$, and define

$$t_nv_{n+1}=Ev_n-t_{n-1}v_{n-1},\qquad t_{-1}v_{-1}=0,$$

with $t_n>0$ chosen to normalize $v_{n+1}$. On-site energies vanish because successive vectors alternate between even and odd under exchange of $\varepsilon_j$ and $-\varepsilon_j$. The first step gives

$$t_0^2=\sum_j2w_j\varepsilon_j^2
=\frac{D^2}{4}(1+\Lambda^{-1})^2\frac{1-\Lambda^{-1}}{1-\Lambda^{-3}} .$$

The known closed form for the flat band is

$$t_n=\frac{D(1+\Lambda^{-1})}{2}\,
\frac{(1-\Lambda^{-n-1})\Lambda^{-n/2}}
{\sqrt{(1-\Lambda^{-2n-1})(1-\Lambda^{-2n-3})}} .$$

It reproduces $t_0$ at $n=0$. Its general proof is not given here; the first twelve values agree with the recursion, carried out with 60 digits, to a relative $4\times10^{-16}$. The recursion is unstable as written: the two terms on the right nearly cancel in the high-energy components, and the rounding error left there is then divided by the small $t_n$. Each step multiplies the error by about $\Lambda^{n/2}$, so after $n$ steps it has grown by roughly $\Lambda^{n^2/4}$. For $\Lambda=3$, double precision already misses the twelfth hopping by 6%, and 60 digits would not reach the end of the 36-site chain used below, where the factor is about $10^{142}$. A reader who uses the recursion for a long chain needs that many more digits and a starting vector normalized to the same accuracy, or must reorthogonalize each new vector against the earlier ones.

The chain Hamiltonian grows site by site:

$$H_{n+1}=H_n+t_n\sum_\sigma(f^\dagger_{n+1,\sigma}f_{n\sigma}+{\rm h.c.}).$$

The impurity precedes site 0 and is joined to it by $\sqrt{2DA_\Lambda\Gamma/\pi}$. The decay $t_n\propto\Lambda^{-n/2}$ lets successive sites resolve successively lower energies.

## The iteration, including fermion signs

Let $|r\rangle$ be an eigenstate of $H_n$ with energy $E_r$. Define new basis states by operators placed on its left:

$$|r;0\rangle=|r\rangle,\quad |r;\sigma\rangle=f^\dagger_{n+1,\sigma}|r\rangle,\quad
|r;\uparrow\downarrow\rangle=f^\dagger_{n+1,\uparrow}f^\dagger_{n+1,\downarrow}|r\rangle .$$

Thus $f^\dagger_\uparrow|\!\downarrow\rangle=|\!\uparrow\downarrow\rangle$, but $f^\dagger_\downarrow|\!\uparrow\rangle=-|\!\uparrow\downarrow\rangle$. An old operator $f_{n\sigma}$ must pass the $n_s$ new-site operators before it reaches $|r\rangle$, so

$$\langle r';s'|f^\dagger_{n+1,\sigma}f_{n\sigma}|r;s\rangle
=(-1)^{n_s}\langle s'|f^\dagger_\sigma|s\rangle\langle r'|f_{n\sigma}|r\rangle .$$

One iteration has five operations.

1. Build a matrix for each pair $(N_\uparrow,N_\downarrow)$, with $E_r$ on the diagonal and the hopping elements and their transposes off it.
2. Diagonalize each block and subtract the common ground energy.
3. Compute thermal averages from all these levels.
4. Keep the lowest levels, moving the cut to a gap so that a degenerate multiplet is not split.
5. Transform $f^\dagger_{n+1,\sigma}$ to the retained eigenvectors. If $u_{q}^{(s)}$ denotes the eigenvector rows with new-site state $s$ in sector $q$, its matrix is $\sum_{s,s'}\langle s'|f^\dagger_\sigma|s\rangle\,(u_{q+\sigma}^{(s')})^Tu_q^{(s)}$.

For the impurity and three chain sites nothing is truncated. All 256 levels agree with a separate construction in Jordan-Wigner matrices to $5\times10^{-14}$ meV, which tests the signs as well as the matrix elements.

## Entropy at each shell

When site $n$ has been added, evaluate at

$$k_BT_n=\tfrac D2(1+\Lambda^{-1})\Lambda^{-(n-1)/2}.$$

This is close to the last hopping included. Lower temperatures would need sites not yet added; much higher ones would need discarded states. With energies measured from the ground state,

$$\frac{S}{k_B}=\ln\sum_ie^{-E_i/k_BT}+\frac{\langle E\rangle}{k_BT}.$$

The free chain with sites $0,\ldots,n$ is subtracted. Its entropy is $2k_B\sum_l s(\epsilon_l/k_BT)$, where $\epsilon_l$ are its one-particle levels and

$$s(y)=\ln(1+e^{-|y|})+\frac{|y|}{e^{|y|}+1}.$$

For temperatures above the $n=3$ scale, the complete 1024-state spectrum of that shell is used. The susceptibility follows from the same subtraction: $T\chi=\langle S_z^2\rangle_{\rm imp}$ in units of $(g\mu_B)^2/k_B$.

At strong coupling site 0 is bound to the impurity. The remaining chain has $n$ sites, whereas the subtracted one has $n+1$. An odd chain has a zero level and an even one has none, so $S_{\rm imp}$ alternates about zero with $n$. To remove the alternation, choose a symmetric five-point average with weights $c_0,c_1,c_2$:

$$c_0+2c_1+2c_2=1,\quad c_0-2c_1+2c_2=0,\quad c_1+4c_2=0.$$

These conditions preserve a constant, cancel an alternation and leave a quadratic unchanged. Subtracting the first two gives $c_1=1/4$; then $c_2=-1/16$ and $c_0=5/8$. Symmetry also preserves cubics. The leading error on a smooth curve is $-(h^4/16)\,d^4S/d(\ln T)^4$, with $h=\tfrac12\ln\Lambda=0.55$ for $\Lambda=3$.

## A case without interaction

At $U=0$ the answer is available independently. Eliminating the band gives ${\rm det}(\omega-H)={\rm det}(\omega-H_{\rm band})\,G_d^{-1}(\omega)$ for each spin. The added density of states is therefore $-\pi^{-1}{\rm Im}\,\partial_\omega\ln G_d^{-1}$. For $|\omega|,\Gamma\ll D$, $G_d^{-1}=\omega+i\Gamma$, and

$$\frac{S_{\rm imp}}{k_B}=2\int d\omega\,\frac{\Gamma/\pi}{\omega^2+\Gamma^2}\,
s\!\left(\frac{\omega}{k_BT}\right).$$

This goes from $\ln4$ for $\Gamma\ll k_BT\ll D$ to $2\pi k_BT/(3\Gamma)$ at low temperature, since $\int s(y)dy=\pi^2/3$. There is no intermediate spin doublet. For $\Gamma=0.1$ meV and $D=10$ meV, the slope $dS/d\ln T$ near $\ln2$, taken from differences between shells, is $0.36k_B$; the wide-band integral above gives $0.37k_B$.

The many-body iteration differs from the one-particle levels of the same chain by less than $0.001k_B$. After averaging, it differs from the continuum integral, with the finite-band real part of $G_d^{-1}$ included, by less than $0.0016k_B$ for $k_BT<D/15$. The first figure measures truncation; the second combines truncation, discretization and averaging.

## The interacting flow and its accuracy

Take $U=2$ meV, $\Gamma=0.1$ meV, $D=10$ meV, $\Lambda=3$, about 400 retained states and 36 shells. Then $g=0.8/(2\pi)=0.127$. The entropy is $1.385k_B$ at 232 K, against $\ln4=1.386$. Among the shell temperatures between the charge and screening scales, it is flattest at 0.18 K, where it is $0.685k_B$, against $\ln2=0.693$. The slope there is about $0.01k_B$, a few percent of the noninteracting slope. The plateau is broad, so the position of its flattest point is only approximate. At $1.8\,\mu$K the entropy is $0.002k_B$.

Changing the number of retained states from 260 to 400, with all else fixed, moves the entropy by less than $0.005k_B$. The 0.008 shortfall from $\ln2$ exceeds this change. Residual exchange also lowers the entropy, but its size has not been calculated here, so the shortfall is not assigned to it alone. Since $\Lambda$ was not varied, these comparisons do not form a complete error bound, and the third decimal should not be relied on.

The susceptibility shows the same sequence. The four-state and two-state limits of $T\chi$ are $1/8$ and $1/4$, because $S_z^2=1/4$ for each spin state and zero for each charge state. The calculated value starts at 0.128, rises to 0.215 among the listed temperatures, and falls to 0.0003. It stays well short of $1/4$, so the moment is less nearly free than the entropy alone suggests.

For the low-temperature scale, define $T_L$ by $\chi(0)=(g\mu_B)^2/(4k_BT_L)$. The Bethe-ansatz result for a wide band and $U\gg\Gamma$, quoted here as a benchmark, is

$$k_BT_L=\sqrt{\frac{U\Gamma}{2}}\exp\!\left(-\frac{\pi U}{8\Gamma}+\frac{\pi\Gamma}{2U}\right).$$

The numbers are $0.3162\,e^{-7.854+0.079}$ meV $=0.133\,\mu$eV, or 1.54 mK. The numerical susceptibility between $0.02T_L$ and $0.08T_L$ gives 1.51 mK, 2% lower. With $\Gamma=0.2$ meV and $D=100$ meV the formula and iteration give 120 and 121 mK. The entropy reaches $\tfrac12k_B\ln2$ at $0.328T_L$ and $0.334T_L$ in the two cases. The scale changes by a factor of 78 while this ratio changes by 2%, as expected if one scale controls the final crossover.

## What the numbers mean for a spin memory dot

The main parameters are rough values for a gate-defined GaAs dot, but $\Gamma$ is far larger than one would choose for storage. At 0.1 K the model entropy is $0.68k_B$. One assumption that fails on heating is the single orbital. In an isolated dot with constant charging energy, a second orbital 1 meV higher raises the entropy at 23 K from $1.36k_B$ to $2.44k_B$; at 0.1 K it changes nothing in four decimals. The $\ln4$ limit therefore belongs to the one-orbital model. At 232 K, moreover, $k_BT$ is twice $D$, where the flat band is no longer a realistic lead.

A gate offset $\delta$ makes the two charge excitation energies $U/2\pm\delta$. Then

$$J=2v^2\left(\frac1{U/2+\delta}+\frac1{U/2-\delta}\right)=\frac{2v^2U}{U^2/4-\delta^2},$$

so $1/g=\pi(U^2/4-\delta^2)/(2\Gamma U)$ and the leading exponential scale rises by $\exp[\pi\delta^2/(2\Gamma U)]$. For $\delta=0.2$ meV the factor is 1.37. In the second parameter set, an offset of 0.4 meV raises the numerical half-entropy temperature by a factor of 1.84, against 1.87 from the formula.

A magnetic field also lifts the doublet. For $|g_e|=0.44$ and 0.1 T the splitting is $2.5\,\mu$eV, which reduces a free spin's entropy at 0.1 K from 0.693 to $0.682k_B$. The flow to zero entropy found here also assumes a gapless lead whose levels are spaced much more closely than $k_BT$. Once $k_BT$ falls below a finite level spacing, the outcome depends on the lead: a level at the Fermi energy can still bind the spin into a singlet, whereas without one a doublet can remain in the symmetric model.

An entropy near $k_B\ln2$ counts two accessible states. It does not say how long either one lasts. For Zeeman splitting small compared with $k_BT$, the golden rule with flip amplitude $J/2$ gives the sum of the two flip rates,

$$\frac1{\tau}=2\,\frac{2\pi}{\hbar}\left(\frac g2\right)^2\!\int d\varepsilon\,f(1-f)
=\frac{\pi g^2k_BT}{\hbar},$$

where $f$ is the Fermi function and the integral is $k_BT$. At 0.1 K, $k_BT=8.6\,\mu$eV and $\tau=1.5$ ns. Growth of $g$ on cooling shortens this considerably: the scaling equation above, run from $U/2$ down to $k_BT$, gives $g=0.32$. This suggests a few tenths of a nanosecond, but no more than the order of magnitude, because $g$ is no longer small and the starting cutoff is only approximate. For coupling weak enough that this growth is small, and at temperatures low enough that thermally activated charge exchange is negligible, as at 0.1 K here, $\tau\propto\Gamma^{-2}$ at fixed $U$ and $T$. Storage therefore calls for much weaker coupling to the leads while the bit is held; phonons and nuclear spins, omitted here, then need their own treatment. The numerical output lists every third temperature of the sequence, and the last.

## Computed results

```
U, Gamma, D = 2.0, 0.1, 10.0 meV
Lambda = 3.0, kept states = 400, shells = 36
A_Lambda = 1.09861; hybridization ratio from sum = 0.91036
impurity hop = 0.83630 meV
first hoppings = [5.547   3.49371 2.14482 1.26748] meV
largest relative hopping error = 4.4e-16
largest level error, 4 orbitals = 4.6e-14 meV
two-site exchange, V=0.02 meV: 1.597448e-03 meV
second-order exchange: 1.600000e-03 meV
U=0 entropy error, same chain = 0.00093 k_B
U=0 entropy error, continuum = 0.00152 k_B
ln 4 = 1.3863, ln 2 = 0.6931
T (K)        S_imp (k_B)   T*chi ((g mu_B)^2/k_B)
2.3209e+02     1.3852        0.1280
4.4666e+01     1.3636        0.1392
8.5959e+00     1.1540        0.1831
1.6543e+00     0.7302        0.2150
3.1837e-01     0.6898        0.2063
6.1270e-02     0.6752        0.1918
1.1791e-02     0.6461        0.1668
2.2693e-03     0.5557        0.1216
4.3672e-04     0.3217        0.0563
8.4047e-05     0.0899        0.0138
1.6175e-05     0.0178        0.0027
3.1128e-06     0.0034        0.0005
1.7972e-06     0.0020        0.0003
plateau: T = 0.1838 K, S = 0.6850 k_B
dS/dlnT: plateau 0.0085, U=0 near ln2 0.3603 k_B
largest change, 260 to 400 kept states = 0.00424 k_B
largest gap to isolated dot for kT > U = 0.0260 k_B
T_L formula = 1.5410 mK = 0.1328 ueV
T_L from NRG chi = 1.5136 mK
half-entropy T (S = ln2/2) = 0.5051 mK
second case: Gamma = 0.2 meV, D = 100.0 meV
  T_L formula, NRG = 119.644, 121.301 mK
half-entropy T / T_L: 0.3278, second 0.3340
offset 0.4 meV, second case: NRG factor 1.835, formula 1.874
use temperature = 0.1 K, kT = 8.617 ueV
S_imp at use temperature = 0.6798 k_B
orbital spacing = 1.0 meV; isolated dot entropy, 1 / 2 orbitals:
  0.10 K: 0.6931 / 0.6931 k_B
  5.00 K: 0.9943 / 1.3400 k_B
  23.21 K: 1.3560 / 2.4416 k_B
Zeeman splitting, |g|=0.44, 0.1 T = 2.547 ueV
free-spin entropy in that field at 0.1 K = 0.6823 k_B
offset 0.2 meV multiplies T_L by 1.369
rho*J = 0.1273; lowest-order spin relaxation time = 1.500 ns
```
